# Undercut at the top and bottom of an overetched oxide film

## Question

I am stuck on an exercise about wet etching. A 500 nm silicon dioxide film on silicon is covered by a mask with a straight edge, and buffered HF etches the oxide isotropically at 100 nm/min. The mask and the silicon do not etch. I have to find how far the oxide has been removed under the mask, at the top and at the bottom of the film, as functions of the overetch time.

The open area clears after 5 min. Suppose I leave the wafer in for one more minute. At the top, the oxide next to the mask edge has been attacked sideways for all 6 min, so I get 600 nm. At the bottom, the etchant reaches the silicon only after 5 min, so sideways etching there has lasted 1 min, and I get 100 nm.

The bottom value bothers me. If I sketch the etched wall as a curve that starts at the mask edge and grows equally in all directions, its foot seems to be much further in than 100 nm. But how can the foot move faster than the etch rate? Which picture is right, and what is the general formula?

## Answer

Your top value is right and your bottom value is too small. The etch rate is the speed of the oxide surface along its own normal. At the bottom the surface is slanted, so the line where it meets the silicon can run along the silicon faster than that.

**Setting up.** Let $x$ be the horizontal distance from the mask edge, positive under the mask, and let $z$ be the depth below the mask. The film fills $0<z<h$. At $t=0$ the exposed oxide surface is $z=0,\ x\le 0$. I assume that every wetted oxide surface recedes along its normal at the same constant rate $r$, that the mask stays flat and tight against the oxide, and that etchant is supplied freely. The edge is long and straight, so the problem is two-dimensional.

**When is a given point removed?** Let $T(x,z)$ be the time at which the front reaches the point $(x,z)$. In a time $dt$ the front moves a distance $r\,dt$ along its normal, which is the direction of $\nabla T$, and $T$ grows by $dt$. Hence $|\nabla T|\,r\,dt=dt$, or

$$|\nabla T|=\frac1r .$$

Now take any path through the oxide from the initially exposed surface, where $T=0$, to the point. Along a path element of length $d\ell$, $T$ can grow by at most $|\nabla T|\,d\ell=d\ell/r$. A path of length $L$ therefore gives $T\le L/r$. Equality holds for the path that follows the front's normal all the way. So

$$T=\frac{\text{length of the shortest path from the exposed surface}}{r}.$$

For a point under the mask, $x>0$, compare the possible starting points $(-s,0)$ with $s\ge0$. The squared distance is

$$(x+s)^2+z^2\ \ge\ x^2+z^2 ,$$

with equality at $s=0$. The nearest exposed point is the mask edge, and the straight line from there lies inside the film. Therefore

$$T(x,z)=\frac{\sqrt{x^2+z^2}}{r}\qquad(x>0).$$

Under the opening, the shortest path is vertical and $T=z/r$. At time $t$ the front is thus flat at depth $rt$ in the opening, and under the mask it is an arc of radius $rt$ centred on the mask edge:

$$x=f(z,t)=\sqrt{r^2t^2-z^2}.$$

You can confirm that this arc obeys the etching rule. A horizontal displacement $f_t\,dt$ of a slanted front has the normal component $f_t\,dt/\sqrt{1+f_z^2}$, where subscripts denote derivatives. The rule therefore requires $f_t=r\sqrt{1+f_z^2}$. The arc gives

$$f_t=\frac{r^2t}{f},\qquad f_z=-\frac{z}{f},\qquad r\sqrt{1+\frac{z^2}{f^2}}=r\,\frac{\sqrt{f^2+z^2}}{f}=\frac{r^2t}{f},$$

where the last step uses $f^2+z^2=r^2t^2$. The two sides agree.

**The two undercuts.** The open film clears when $rt=h$, at $t_0=h/r$. Define the overetch time $\tau=t-t_0\ge0$. Then

$$rt=r(t_0+\tau)=h+r\tau .$$

At the top, $z=0$ in the arc gives

$$\boxed{u_{\rm top}=h+r\tau}$$

At the bottom, $z=h$ gives

$$u_{\rm bot}=\sqrt{(h+r\tau)^2-h^2}=\sqrt{h^2+2hr\tau+r^2\tau^2-h^2},$$

$$\boxed{u_{\rm bot}=\sqrt{2hr\tau+r^2\tau^2}}$$

Both are measured on one side of the opening. Before clearing, $\tau<0$, the arc has not reached the silicon and there is no bottom undercut. Clearing itself does not change the motion of the arc: the silicon does not etch, and the oxide under the mask is still attacked from its curved wall.

**Your numbers.** With $h=500$ nm, $r=100$ nm/min and $\tau=1$ min, $r\tau=100$ nm and

$$u_{\rm top}=500+100=600\ \text{nm}=0.600\ \mu\text{m},$$

$$u_{\rm bot}=\sqrt{2(500)(100)+100^2}\ \text{nm}=\sqrt{110\,000}\ \text{nm}\approx332\ \text{nm}=0.332\ \mu\text{m}.$$

Other overetch times, with film and rate held fixed, give:

| $\tau$ (min) | $u_{\rm top}$ (nm) | $u_{\rm bot}$ (nm) | difference (nm) |
|---|---|---|---|
| 0 | 500 | 0 | 500 |
| 0.25 | 525 | 160 | 365 |
| 0.5 | 550 | 229 | 321 |
| 1 | 600 | 332 | 268 |
| 2 | 700 | 490 | 210 |
| 5 | 1000 | 866 | 134 |

**Why the foot outruns the etch rate.** Write the bottom result as $u_{\rm bot}^2=u_{\rm top}^2-h^2$ and differentiate with respect to time. Since $du_{\rm top}/dt=r$,

$$2u_{\rm bot}\frac{du_{\rm bot}}{dt}=2u_{\rm top}\,r
\quad\Rightarrow\quad
\frac{du_{\rm bot}}{dt}=r\,\frac{u_{\rm top}}{u_{\rm bot}} .$$

After 1 min of overetch this is $100\times600/331.7\approx181$ nm/min. It was higher earlier, which is why the foot has covered 332 nm in that minute.

No oxide surface has moved faster than $r$ along its normal. The normal at the foot points along the radius from the mask edge, whose horizontal component is the fraction $u_{\rm bot}/u_{\rm top}$ of its length. Projecting the foot's horizontal velocity on this normal gives

$$r\,\frac{u_{\rm top}}{u_{\rm bot}}\times\frac{u_{\rm bot}}{u_{\rm top}}=r .$$

The wall is perpendicular to the radius, so the oxide wedge at the foot makes an angle $\theta$ with the silicon given by

$$\tan\theta=\frac{u_{\rm bot}}{h}.$$

Here $\theta\approx34^\circ$. At the moment of clearing $\theta=0$: the oxide ends in a very thin feather edge, and removing a small thickness from it moves the foot a long way. Your estimate $u_{\rm bot}=r\tau$ would need a vertical wall at the foot throughout the overetch. At the top, the wall meets the mask at a right angle, so there the sideways speed is $r$ and your argument works.

**Short and long overetch.** For $r\tau\ll h$, the term $r^2\tau^2$ is small beside $2hr\tau$, and

$$u_{\rm bot}\approx\sqrt{2hr\tau}.$$

At $\tau=0.25$ min this gives 158 nm, about 1% below the full 160 nm. The square root makes the first seconds count. To find the overetch that produces a chosen bottom undercut, solve $(h+r\tau)^2=h^2+u_{\rm bot}^2$, taking the positive root because $h+r\tau>0$:

$$\tau=\frac{\sqrt{h^2+u_{\rm bot}^2}-h}{r}.$$

For $u_{\rm bot}=100$ nm this is $(509.9-500)/100=0.099$ min, or about 6 s. Your estimate would have allowed a full minute.

For long overetch, factor the difference of squares, $u_{\rm top}^2-u_{\rm bot}^2=h^2$:

$$u_{\rm top}-u_{\rm bot}=\frac{h^2}{u_{\rm top}+u_{\rm bot}} .$$

The difference tends to zero as the undercut grows, and $\tan\theta=u_{\rm bot}/h$ grows without limit, so the wall approaches the vertical. This holds only for a perfectly tight mask; a leak along the mask, treated below, leaves a fixed taper instead. The approach is slow: after 5 min of overetch, twice the clearing time in total, the difference is still 134 nm.

**What if the etchant runs along the mask?** A poorly adhering mask can let the etchant advance faster along the mask–oxide interface. Model this by a constant interface speed $kr$ with $k>1$, starting at $t=0$. The top undercut becomes $krt$. The bottom needs more care, because the etchant can now run a distance $s$ along the interface and then cut through the oxide along a straight, generally slanted, line to the point $(x,h)$. That route takes

$$t(s)=\frac{s}{kr}+\frac{\sqrt{(x-s)^2+h^2}}{r}.$$

This function is convex in $s$, so the direct route $s=0$ is fastest if the slope there is not negative:

$$\frac{1}{kr}-\frac{x}{r\sqrt{x^2+h^2}}\ge0 .$$

At the foot, $x=u_{\rm bot}$ and $\sqrt{x^2+h^2}=u_{\rm top}$, with both undercuts taken from the original formulas. The foot is therefore unaffected as long as

$$k\le\frac{u_{\rm top}}{u_{\rm bot}} .$$

In your case the limit is $600/331.7\approx1.81$. With $k=1.2$, the top undercut grows from 600 to 720 nm while the bottom stays at 332 nm.

Above the limit, setting $dt/ds=0$ gives $(x-s)/\sqrt{(x-s)^2+h^2}=1/k$. Squaring and solving,

$$x-s=\frac{h}{\sqrt{k^2-1}},\qquad \sqrt{(x-s)^2+h^2}=\frac{kh}{\sqrt{k^2-1}} .$$

Insert both into $rt=s/k+\sqrt{(x-s)^2+h^2}$:

$$rt=\frac{x}{k}-\frac{h}{k\sqrt{k^2-1}}+\frac{kh}{\sqrt{k^2-1}}
=\frac{x}{k}+\frac{h\sqrt{k^2-1}}{k},$$

so the foot is at $x=krt-h\sqrt{k^2-1}$. For $k=3$ this is $1800-1414\approx386$ nm, while the top has reached 1800 nm. The same steps with a depth $z$ in place of $h$ give $x=krt-z\sqrt{k^2-1}$ wherever the interface route wins, a straight wall at the angle $\theta$ with $\tan\theta=1/\sqrt{k^2-1}$, that is $\sin\theta=1/k$. In both examples the shift is largest at the top and shrinks with depth. For $k=1.2$ it is only 9 nm at mid-depth. For $k=3$ the whole wall is a straight taper of about $19^\circ$, and at mid-depth it has moved from 545 to 1093 nm. Since $u_{\rm top}/u_{\rm bot}$ falls towards 1, any $k>1$ eventually passes the limit, and the top–bottom difference then stays at $h\sqrt{k^2-1}$ instead of vanishing. The leak is thus not confined to the top. After a long overetch it shifts the foot strongly as well, because above the limit the foot moves at the speed $kr$.

**How this compares with a real etch.** A rate of about 100 nm/min is a rough typical value for thermal oxide in buffered HF near room temperature, so your numbers describe a plausible process. The tight mask–oxide interface is the assumption I would question first; the values of $k$ above are illustrations, not measurements. Bath temperature also matters. With a rough activation energy of 0.35 eV, warming the bath from 295 to 296 K raises the rate by 4.8%. For the same 6 min in the bath, the top undercut becomes 629 nm and the bottom 381 nm, increases of about 5% and 15%. If instead the film is 3% thicker, at the original rate and the same total time, the top stays at 600 nm and the bottom falls to 308 nm.

Depletion of the etchant under the mask is small by comparison. Take steady diffusion along a channel of height $h$ and length $u_{\rm top}$, feeding the whole curved wall, with six fluorine atoms used per SiO$_2$ unit and an oxide density of 2.2 g/cm³. For a rough diffusivity of $10^{-9}$ m²/s and 1 mol/L of active fluoride at the mask edge, the concentration drops by about 0.03% of its edge value. This does not cover poor supply from the bath to the edge. The model also leaves out mask bending, delayed wetting and the very slow attack of silicon.

Finally, the formulas treat one edge by itself. A masked strip etched from both sides must be wider than $2u_{\rm top}$, here 1.2 µm, or the two fronts meet under the mask and it loses its support.

Numbers in the example were calculated in double precision.
